# Why the Asymmetric-Top Partition Function Fails Near Linearity, and the Cure

## The result

For a bent molecule with rotational energies $A$, $B$, $C$ (each $\hbar^2/2I$ for its principal axis), the classical rigid-top partition function is

$$q_{\rm rot}=\frac{\sqrt{\pi}\,(kT)^{3/2}}{\sigma\sqrt{ABC}} .\tag{1}$$

As the molecule straightens, the moment $I_a$ about its long axis vanishes, $A$ diverges, and $q_{\rm rot}$ falls to zero as $\sqrt{I_a}$. A linear molecule has $kT/(\sigma B)$ instead. The zero comes from two steps: treating axial rotation as classical when $A$ is no longer small against $kT$, and evaluating $I_a$ at one frozen geometry although the bend changes it.

The cure is to treat axial rotation and bending as one motion in a plane:

$$q=\frac{kT}{\sigma B}\,Z,\qquad Z=\sum_{K=-\infty}^{\infty}\sum_{v}e^{-E_{v|K|}/kT}.\tag{2}$$

Here $K$ is the axial quantum number and $E_{v|K|}$ are the levels of the combined motion. $Z$ stays finite through linearity, and replaces both the axial-rotation factor and the bending factor.

Two qualifications matter in practice. The rotational factor must vanish, but its product with a bending factor need not: that depends on how the bending frequency is chosen. And coupling to the bend removes the zero even in classical mechanics; quantisation is needed as well once $kT$ is not large against the bending quantum.

## Where the zero comes from

With Euler angles $\theta,\phi,\chi$ ($\chi$ about the $a$ axis), the body-frame angular velocities are

$$\omega_a=\dot\phi\cos\theta+\dot\chi,\quad
\omega_b=-\dot\phi\sin\theta\cos\chi+\dot\theta\sin\chi,\quad
\omega_c=\dot\phi\sin\theta\sin\chi+\dot\theta\cos\chi .$$

The canonical momenta are $p_i=\sum_\alpha J_\alpha\,\partial\omega_\alpha/\partial\dot q_i$. The determinant of these coefficients has magnitude $\sin\theta$, so $dp_\theta dp_\phi dp_\chi=\sin\theta\,dJ_adJ_bdJ_c$. The angles integrate to $8\pi^2$, and each $J_\alpha$ gives a Gaussian integral $\sqrt{2\pi I_\alpha kT}$:

$$q_{\rm rot}=\frac{8\pi^2}{\sigma(2\pi\hbar)^3}(2\pi kT)^{3/2}\sqrt{I_aI_bI_c}.$$

Inserting $I_a=\hbar^2/2A$ and its partners turns $(2\pi kT)^{3/2}\sqrt{I_aI_bI_c}$ into $(\pi kT)^{3/2}\hbar^3/\sqrt{ABC}$, which gives equation (1).

A planar molecule has $I_c=I_a+I_b$, so $C\to B$ as $I_a\to0$, and (1) becomes

$$q_{\rm rot}\to\frac{kT}{\sigma B}\sqrt{\frac{\pi kT}{A}} .$$

The second factor is the classical estimate of the axial sum $\sum_K e^{-AK^2/kT}$. Replacing that sum by an integral is justified for $A\ll kT$. For $A\gg kT$ only $K=0$ survives and the sum is 1, while the integral goes to zero. Diagonalised rigid tops show this. With $B=1$ and $kT=60$ in a common energy unit, and $\sigma=1$, the classical and quantum values are 549 and 551 at $A=3$, but 15.0 and 60.3 at $A=3000$.

Quantising $K$ at frozen geometry therefore repairs the rotational factor. It does not repair the whole partition function. A bent triatomic has one bending vibration and a linear one has two, so when $K$ freezes out, one degree of freedom has disappeared from the count.

## Axial rotation and bending as one motion

Take a symmetric triatomic X–M–X with masses $m$, $M$, $m$ and rigid bonds of length $r$. Let $s$ be the distance of M from the X–X line. Measured from the centre of mass, M lies at $2ms/(2m+M)$ and the X–X line at $Ms/(2m+M)$ on the other side. Hence

$$I_a=\frac{M(2m)^2+2mM^2}{(2m+M)^2}s^2=\mu s^2,\qquad \mu=\frac{2mM}{2m+M}.$$

The same $\mu$ governs the relative velocity $\dot s$. Rigid bonds also make the X atoms move along the axis, which adds $m s^2\dot s^2/(r^2-s^2)$ to the kinetic energy. This is small for $s\ll r$ and is dropped here; its effect is sized below. What remains is

$$T=\tfrac12\mu\left(\dot s^2+s^2\dot\chi^2\right),$$

the kinetic energy of a particle of mass $\mu$ in a plane with polar coordinates $s,\chi$. For wavefunctions $R(s)e^{iK\chi}$ with integer $K$,

$$-\frac{\hbar^2}{2\mu}\left[R''+\frac{R'}{s}-\frac{K^2}{s^2}R\right]+V(s)R=ER .\tag{3}$$

The dangerous term is $\hbar^2K^2/2\mu s^2$, which is $AK^2$ with $A$ taken at the instantaneous geometry. Near $s=0$, trying $R\sim s^p$ gives $p(p-1)+p-K^2=0$, so $p=\pm|K|$, and the regular solution is $s^{|K|}$. For $K=0$ the term is absent. For $|K|\ge1$ its average involves $\int s^{2|K|-2}s\,ds$, which converges at the origin. The levels stay finite although $A$ at the minimum diverges, because a state with axial angular momentum keeps the molecule bent.

The end-over-end energy, with $B=C$ held at its linear value, is $B[J(J+1)-K^2]$ with $J\ge|K|$. Put $b=B/kT$ and $x=J+\tfrac12$, so that $J(J+1)=x^2-\tfrac14$. The first term of the sum sits at $x=|K|+\tfrac12$, and its unit interval begins at $x=|K|$. Therefore

$$\sum_{J\ge|K|}(2J+1)e^{-b[J(J+1)-K^2]}\approx e^{b/4+bK^2}\int_{|K|}^{\infty}2x\,e^{-bx^2}dx=\frac{e^{b/4}}{b}\approx\frac{kT}{B}.$$

The $K$ dependence cancels at leading order in $b$; the relative remainder is about $b/3-b^2K^2/6$, which is small when $b\ll1$ and $b|K|\ll1$ for the populated $K$. Equation (2) follows. For X–M–X, $\sigma=2$ on both sides of linearity.

**Deep bent well.** The levels are approximately $AK^2+(v+\tfrac12)\hbar\omega$. With $A\ll kT$,

$$Z\approx\sqrt{\frac{\pi kT}{A}}\;\frac{1}{2\sinh(\hbar\omega/2kT)},$$

which is the usual separated treatment.

**Harmonic linear molecule.** The levels are $(2n+|K|+1)\hbar\omega$. With $y=e^{-\hbar\omega/kT}$,

$$Z=\frac{y}{1-y^2}\left(1+\frac{2y}{1-y}\right)=\frac{y}{1-y^2}\,\frac{1+y}{1-y}=\frac{y}{(1-y)^2}=\left[\frac{1}{2\sinh(\hbar\omega/2kT)}\right]^2 .$$

The axial rotation of the bent molecule has become the second bend.

**Cold linear molecule.** Counted from the ground level, $Z\to1$, and $q\to kT/(\sigma B)$ as long as $kT\gg B$.

## The classical limit and the factor of two

The classical form of $Z$ is a phase-space integral in the plane. The two momenta give $2\pi\mu kT$, the angle gives $2\pi$, and the division is by $(2\pi\hbar)^2$:

$$Z_{\rm c}=\frac{\mu kT}{\hbar^2}\int_0^\infty s\,e^{-V(s)/kT}\,ds .\tag{4}$$

The factor $s$ is $\sqrt{I_a/\mu}$. The rigid-top formula evaluates it at the minimum, where it may vanish; equation (4) averages it over the thermal bend, where it does not.

Consider a smooth well that can be moved towards linearity at fixed $\lambda$:

$$V(s)=\lambda(s^2-s_e^2)^2,\qquad V_b=V(0)=\lambda s_e^4 .$$

With $u=s^2-s_e^2$ and $s\,ds=du/2$,

$$Z_{\rm c}=\frac{\mu kT}{2\hbar^2}\int_{-s_e^2}^{\infty}e^{-\lambda u^2/kT}du
=\frac{\mu kT}{4\hbar^2}\sqrt{\frac{\pi kT}{\lambda}}\left[1+\operatorname{erf}\sqrt{\frac{V_b}{kT}}\right].$$

For the separated treatment, $V''(s_e)=8\lambda s_e^2$, so $\omega=s_e\sqrt{8\lambda/\mu}$. With $A=\hbar^2/(2\mu s_e^2)$ and a classical oscillator,

$$\sqrt{\frac{\pi kT}{A}}\,\frac{kT}{\hbar\omega}
=\frac{s_e\sqrt{2\pi\mu kT}}{\hbar}\,\frac{kT}{\hbar s_e}\sqrt{\frac{\mu}{8\lambda}}
=\frac{\mu kT}{2\hbar^2}\sqrt{\frac{\pi kT}{\lambda}} .$$

The vanishing $s_e$ cancels. For this well the separated product does not go to zero; it exceeds the coupled value by

$$\frac{\text{separated}}{\text{coupled}}=\frac{2}{1+\operatorname{erf}\sqrt{V_b/kT}}\;\longrightarrow\;2 .\tag{5}$$

The separated treatment integrates a full Gaussian in $u$, but the part with $u<-s_e^2$ would need $s^2<0$. At linearity that is half of the Gaussian.

If the bending quantum is instead held fixed, for instance at a tabulated fundamental, while $A$ is taken from a nearly linear geometry, nothing cancels and the product does fall to zero.

## How large the errors are

Take round parameters: $m=20$ u, $M=40$ u, $r=0.20$ nm, $\lambda=4.0\times10^6$ meV/nm$^4$ and $T=1000$ K. Then $\mu=2(20)(40)/80=20$ u, $kT=86.17$ meV, $B=0.01306$ meV and $kT/(\sigma B)=3298$.

At $s_e=0.010$ nm the equilibrium angle is 174.3° and $A=10.45$ meV. The classical axial factor is $\sqrt{\pi(86.17)/10.45}=5.09$. The harmonic quantum is 2.586 meV, so the bend factor is close to $86.17/2.586=33.3$, and the separated product is 169.6. The coupled sum gives $Z=86.7$. The separated value is too large by a factor of 1.96, close to the 1.95 of equation (5). The full result is $q=3298\times86.7=2.86\times10^5$.

The table follows the minimum towards linearity at fixed $\lambda$ and $T$. "Held" combines the classical axial factor with a bending quantum fixed at 4.985 meV, the lowest excitation of the linear molecule. "Harmonic" uses the curvature at each minimum.

| $s_e$ (nm) | angle | held | harmonic | coupled $Z$ |
|---|---|---|---|---|
| 0.050 | 151.0° | 440 | 169 | 131.5 |
| 0.010 | 174.3° | 88.0 | 170 | 86.7 |
| 0.001 | 179.4° | 8.80 | 170 | 84.7 |
| 0.0002 | 179.9° | 1.76 | 170 | 84.6 |

The near agreement of the held value at 0.010 nm is a crossing: that product is proportional to $s_e$, while $Z$ hardly changes there. In the first row the harmonic product is still 29 % too large, although the molecule is bent by 29°. The barrier is only 25 meV, well below $kT$, so the equilibrium angle alone does not show whether separation is safe. Within this model it works in a deep well that is not too cold: at $s_e=0.10$ nm and 200 K the separated and coupled values are 13.83 and 13.84. These two numbers test the separation only. The molecule is then bent to 120°, and the kinetic term dropped for $s\ll r$ would lower the harmonic quantum from 25.9 to 20.0 meV. This well is a favourable case: the integrand of (4) is exactly Gaussian in $u$, so the classical integral has no anharmonic correction when $V_b\gg kT$. The bend is not classical at 200 K, and the quantum oscillator factor in the separated product accounts for most of that effect. A deep well of another anharmonic shape can deviate more. The agreement also weakens on cooling. The ground level of this well lies 0.08 meV below $\hbar\omega/2$, so with both values counted from the minimum the separated one is 3 % low at 20 K and 16 % low at 5 K, although $A<kT\ll V_b$ still holds.

Quantising $K$ at frozen geometry does not help here. At $s_e=0.0002$ nm the frozen sum is 1.00. Multiplied by the harmonic bend factor, which diverges as $\omega\to0$, it gives 1666; multiplied by the held bend factor it gives 17.3. The coupled value is 84.6.

The levels show how the cure works. Between $s_e=0.050$ and 0.0002 nm, $A$ rises from 0.418 to 26,130 meV, but the lowest $K=0\to1$ gap rises only from 0.546 to 4.985 meV. In the linear limit the lowest levels with $|K|=1,2,3$ lie 4.985, 10.76 and 17.16 meV above the ground level. They have become bending levels, with the widening spacing of a quartic well. Assigning the linear molecule two harmonic oscillators of 4.985 meV would give $17.28^2\approx299$, which is 3.5 times the coupled value.

As a check on the $K$ ladder, the levels were also computed on a Cartesian grid in the plane, without using $K$. At $s_e=0.030$ nm and 200 K both routes give 10.847.

Quantisation itself matters little at 1000 K, where $Z_{\rm c}$ for the linear case is 0.2 % above $Z$. With both counted from the potential minimum, the classical value is 1.2 % too large at 300 K, 6 % at 100 K and 45 % at 30 K. At 10 K, $Z$ counted from the ground level is 1.006: the bend is frozen and the ordinary linear rotor remains.

For an ideal vapour over a given condensed phase, with all other data unchanged, the pressure is proportional to $q$. At $s_e=0.001$ nm the held product gives a pressure too low by a factor of 9.6, a free-energy error of $+195$ meV (18.8 kJ/mol). The harmonic product gives a pressure twice too high, an error of $-60$ meV ($-5.8$ kJ/mol).

## What to do

1. Compare $A$ with $kT$, and the barrier to linearity with $kT$. The separated treatment with equation (1) needs $A$ no larger than about $kT$, a barrier $V_b$ far above both $kT$ and the bending zero-point level, and a bend close to harmonic, with the shift of its ground level from $\hbar\omega/2$ small against $kT$.
2. Otherwise compute $V(s)$ along the bend, from linearity out to energies of many $kT$. Solve equation (3) for each $|K|$ and form $Z$. If $kT$ is well above the spacing of successive $v$ levels at fixed $K$, the single integral (4) suffices. In a bent well the much smaller gap from $K=0$ to $|K|=1$ is rotational and is no guide to this.
3. Multiply $Z$ by $kT/(\sigma B)$ and by the stretching factors. For a triatomic, leave out every separate bending factor and the axial-rotation factor, since $Z$ contains them. The linear value of $B$ and the simple kinetic energy in (3) suit small bends: at $s_e=0.10$ nm and 200 K the full rigid-bond inertia and kinetic energy raise the separated $q$ by about 8.5 %.
4. Count energies from one origin. $Z$ measured from the potential minimum already includes the bending zero-point energy.
5. Do not cure the problem by declaring the molecule linear and using two harmonic bends when the curvature at linearity is small. That product grows as $1/\omega^2$ and diverges for a purely quartic bend.

## Relation to real molecules and limits of the model

The parameters lie in the rough range of hot metal-dihalide vapours, whose bends are soft, of the order of 10 meV. The 5 meV quantum of the linear limit is at the soft end, and the numbers describe no particular compound. At $s_e=0.010$ nm and 1000 K the root-mean-square $s$ is 0.052 nm, which corresponds to an angle near 150°, so the small-bend assumption is under some strain. Using the full rigid-bond inertia and bending kinetic energy in the classical integral raises $q$ by 1.5 %. That shift belongs to strictly rigid bonds. For stiff bonds whose force constants do not depend on the angle, the stretching frequencies change along the bend and cancel it in the classical limit: the measure $\sin\gamma\,d\gamma$ in the bond angle $\gamma$, with $s=r\cos(\gamma/2)$, is exactly proportional to $s\,ds$. The form of the potential matters more: a sextic term equal to 10 % of $\lambda s^4$ at 0.07 nm lowers $q$ by 4.8 %. The discreteness of $J$ contributes 0.005 %. Coupling of the bend to bond stretching through the potential is not included or sized, and dimers in the vapour would need partition functions of their own. The sized corrections are far below the factors of 2 and 9.6 found above, so for such a molecule the coupled treatment of axial rotation and bending comes before refinements of that size. It still needs a sound bending potential: at linearity $Z_{\rm c}$ varies as $\lambda^{-1/2}$, so a fourfold error in $\lambda$ changes $q$ by a factor of two. The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
masses X, M, mu: 20, 40, 20.0 u; bond 0.20 nm
quartic constant 4.0e+06 meV/nm^4; T 1000 K; kT 86.17 meV
B 0.01306 meV; kT/(sigma B) 3298.4; sigma 2
Rigid planar tops, B = 1, kT = 60 (same energy unit):
  A 3: classical 549.17, quantum sum 551.47
  A 3000: classical 15.04, quantum sum 60.34
  A 300000: classical 1.50, quantum sum 60.33
Geometry and energies (s_e nm, angle deg, rest meV):
  s_e     angle   barrier    A          harm.quantum  E(K=1)-E(K=0)
  0.0500  151.04  2.50e+01  0.418  12.9308  0.5460
  0.0300  162.75  3.24e+00  1.161  7.7585  2.6969
  0.0100  174.27  4.00e-02  10.45  2.5862  4.7399
  0.0030  178.28  3.24e-04  116.1  0.7758  4.9630
  0.0010  179.43  4.00e-06  1045  0.2586  4.9825
  0.0002  179.89  6.40e-09  2.613e+04  0.0517  4.9848
Linear quartic: ground 3.833 meV, K=0 to 1 gap 4.985 meV
  lowest levels above ground, K=1,2,3: 4.985, 10.762, 17.162 meV
Frozen axial factors at 1000 K (no unit): s_e nm, classical, quantum
  0.0500  25.4487  25.4487
  0.0300  15.2692  15.2692
  0.0100  5.0897  5.0897
  0.0030  1.5269  1.5289
  0.0010  0.5090  1.0000
  0.0002  0.1018  1.0000
Bend factor with quantum held at linear gap: 17.284
Axial-bend factors at 1000 K (no unit):
  P1 classical K x held bend; P2 classical K x harmonic bend;
  P3 frozen quantum K x harmonic bend; Z coupled quantum; Zc classical
  s_e nm  P1      P2      P3       Z       Zc      2/(1+erf)
  0.0500  439.867  169.44  169.44  131.508  131.756  1.2872
  0.0300  263.920  169.54  169.54  102.926  103.121  1.6446
  0.0100  87.973  169.59  169.59  86.689  86.858  1.9525
  0.0030  26.392  169.59  169.82  84.816  84.983  1.9956
  0.0010  8.797  169.59  333.21  84.651  84.818  1.9995
  0.0002  1.759  169.59  1666.04  84.632  84.798  2.0000
Linear case: T K, Z from ground, Z from minimum, Zc from minimum
  10  1.0062  0.0118  0.0848
  30  1.3369  0.3035  0.4406
  100  3.9328  2.5207  2.6815
  300  15.9686  13.7681  13.9336
  1000  88.4802  84.6307  84.7972
Linear, 5 K, from ground: full sum 33.32, kT/B 32.98
Deep well s_e 0.10 nm, 200 K: separated 13.83, coupled 13.84
Plane grid, s_e 0.03 nm, 200 K: 10.84724; K sum 10.84724
Full q at s_e 0.01 nm, 1000 K, with sigma: 2.8595e+05
s_e 0.001 nm: Z/P1 9.62 (vapour-pressure factor)
  free-energy error of P1 195.1 meV
  free-energy error of P2 -59.9 meV
Neglected, s_e 0.01 nm, 1000 K: rms s 0.0515 nm
  exact rigid-bond geometry +1.47 % in q
  sextic term, 10 % of quartic at 0.07 nm: -4.80 % in q
  discreteness of J +0.0050 % in q
```
